# Why straight-looking edges of equilibrium islands are not facets: test program

```python
# RESULT UNDER TEST: at 0 < T < Tc an equilibrium two-dimensional island with
# finite-range interactions has no true facet: kinks remove the cusp of the
# edge free energy, and the edge is rough and curved.
# Symbols: a = lattice spacing, eps = kink energy per atomic height,
# b = eps/kT, x = exp(-b), n = height change between neighbouring columns,
# s = <n^2>, eta = tilt field, m = (free-energy gain per added atom)/kT,
# R = distance from island centre to the middle of an edge.
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.optimize import brentq

K_B = k_joule / charge  # eV/K


def z_sum(b, eta, n_max=600):
    n = np.arange(-n_max, n_max + 1)
    return np.exp(-b * np.abs(n) + eta * n).sum()


def z_formula(b, eta):
    x = np.exp(-b)
    return (1 - x**2) / (1 - 2 * x * np.cosh(eta) + x**2)


def variance(b):
    x = np.exp(-b)
    return 2 * x / (1 - x)**2


def edge_tension(b):
    """Edge free energy per column divided by kT."""
    return b - np.log(1 / np.tanh(b / 2))


def mean_slope(b, eta):
    x = np.exp(-b)
    return 2 * x * np.sinh(eta) / (1 - 2 * x * np.cosh(eta) + x**2)


def tilt_cost(b, p):
    """Free energy per column above the untilted edge, divided by kT."""
    eta = brentq(lambda t: mean_slope(b, t) - p, 0, b - 1e-6)
    return eta * p - np.log(z_formula(b, eta) / z_formula(b, 0))


def straight_half_width(b, a, R):
    x = np.exp(-b)
    m = edge_tension(b) * a / R
    rise = (1 - x)**2 * (-np.expm1(-m)) / (2 * x)
    return a * np.arccosh(1 + rise) / m


def lattice_gas_half_width(b, a, R):
    v0 = edge_tension(b)
    m = v0 * a / R
    c = np.cosh(b)**2 / np.sinh(b)
    return a * np.arccosh(c - np.cosh(v0 - m)) / m


# ---- Kink statistics from explicit sums ----
for b in (0.7, 1.6, 5.0):
    x = np.exp(-b)
    n = np.arange(-600, 601)
    w = np.exp(-b * np.abs(n))
    w /= w.sum()
    assert abs((w * n**2).sum() / variance(b) - 1) < 1e-10
    assert abs(w[n != 0].sum() - 2 * x / (1 + x)) < 1e-12
    assert abs(w[n == 0][0] - (1 - x) / (1 + x)) < 1e-12
    assert abs(b - np.log(z_sum(b, 0)) - edge_tension(b)) < 1e-11
    for eta in (0.0, 0.3 * b, 0.8 * b):
        assert abs(z_sum(b, eta) / z_formula(b, eta) - 1) < 1e-10
        d = 1e-4
        slope = np.log(z_sum(b, eta + d) / z_sum(b, eta - d)) / (2 * d)
        assert abs(slope - mean_slope(b, eta)) < 1e-5

# ---- Example parameters ----
a, eps, T = 0.25, 0.13, 300.0
kT = K_B * T
b = eps / kT
x = np.exp(-b)
s = variance(b)

# ---- Tilt free energy from the height distribution of many columns ----
half = 600
heights = np.arange(-half, half + 1)
dist = np.exp(-b * np.abs(heights))
dist /= dist.sum()
columns = 1
for _ in range(12):
    dist = np.convolve(dist, dist, mode="same")
    columns *= 2
assert abs((dist * heights**2).sum() / (columns * s) - 1) < 1e-8
tilt_rows = []
for H in (41, 205):
    p = H / columns
    counted = -np.log(dist[half + H] / dist[half]) / columns
    # remaining difference is the finite-length prefactor, of order 1/columns
    assert abs(counted / tilt_cost(b, p) - 1) < 0.02
    tilt_rows.append((p, 1e3 * kT * tilt_cost(b, p), 1e3 * eps * p))
p_small = 1e-4
assert abs(tilt_cost(b, p_small) / (p_small**2 / (2 * s)) - 1) < 1e-3

# ---- Mean island profile from a transfer matrix over heights ----
# Column 0 is the symmetry axis (free height), the last column is pinned.
bt, mt, N = np.log(5.0), 0.015, 60
h = np.arange(-80, 161)
hop = np.exp(-bt * np.abs(h[:, None] - h[None, :]))
site = np.exp(mt * h)
forward = [np.sqrt(site)]
for i in range(1, N + 1):
    f = (hop @ forward[-1]) * (site if i < N else 1.0)
    forward.append(f / f.max())
back = (h == 0).astype(float)
profile = np.zeros(N + 1)
for i in range(N - 1, -1, -1):
    back = hop @ back
    back /= back.max()
    weight = forward[i] * back
    profile[i] = (weight * h).sum() / weight.sum()
    back = back * site
sag_counted = profile[0] - profile
u = mt * np.arange(N + 1)
sag_formula = np.log(z_formula(bt, u) / z_formula(bt, 0)) / mt
profile_error = np.max(np.abs(sag_counted - sag_formula))
assert sag_formula[-1] > 10 and profile_error < 0.01

# ---- Width that sags by less than one atom, by root finding ----
for R in (10.0, 100.0, 1000.0):
    m = edge_tension(b) * a / R
    root = brentq(lambda t: np.log(z_sum(b, t) / z_sum(b, 0)) - m,
                  1e-9, b - 0.05)
    assert abs(a * root / m / straight_half_width(b, a, R) - 1) < 1e-6
R_big = 1e6
radius_big = a * R_big / (edge_tension(b) * a * s)
ratio = straight_half_width(b, a, R_big) / np.sqrt(2 * a * radius_big)
assert abs(ratio - 1) < 1e-3


# ---- Interacting kinks: like kinks in adjacent columns repel ----
def interacting_variance(b, repulsion, n_max=30):
    n = np.arange(-n_max, n_max + 1)
    pair = np.exp(-repulsion * (np.outer(n, n) > 0))

    def matrix(eta):
        r = np.exp((-b * np.abs(n) + eta * n) / 2)
        return r[:, None] * pair * r[None, :]

    d = 1e-3
    top = [np.log(np.linalg.eigvalsh(matrix(t))[-1]) for t in (-d, 0, d)]
    curvature = (top[0] - 2 * top[1] + top[2]) / d**2
    val, vec = np.linalg.eigh(matrix(0.0))
    v = vec[:, -1]
    moved = n * v
    correlation_sum = v @ (n**2 * v)
    for _ in range(200):
        moved = matrix(0.0) @ moved / val[-1]
        correlation_sum += 2 * (n * v) @ moved
    return curvature, correlation_sum


for repulsion in (0.0, 1.0, 5.0):
    curv, corr = interacting_variance(np.log(5.0), repulsion)
    assert corr > 0 and abs(curv / corr - 1) < 1e-4
    if repulsion == 0:
        assert abs(corr / variance(np.log(5.0)) - 1) < 1e-8
    else:
        assert corr < variance(np.log(5.0))
kink_repulsion = 0.02
s_int = interacting_variance(b, kink_repulsion / kT)[1]

# ---- Lattice-gas shape from Ising strips with and without one wall ----
M, K = 8, 1.0
spins = 1 - 2 * ((np.arange(2**M)[:, None] >> np.arange(M)) & 1)
between_rows = np.exp(K * (spins @ spins.T))


def strip_levels(seam):
    bonds = (spins[:, :-1] * spins[:, 1:]).sum(axis=1)
    bonds = bonds + seam * spins[:, -1] * spins[:, 0]
    r = np.exp(K * bonds / 2)
    return np.linalg.eigvalsh(r[:, None] * between_rows * r[None, :])[::-1]


wall = np.log(strip_levels(1)[0]) - np.log(strip_levels(-1)[:2 * M])
wave = np.pi * np.arange(-M + 1, M + 1) / M
c_test = np.cosh(2 * K)**2 / np.sinh(2 * K)
expected = np.sort(np.arccosh(c_test - np.cos(wave)))
ising_error = np.max(np.abs(np.sort(wall) - expected))
assert ising_error < 1e-4
s_gas = 1 / np.sinh(edge_tension(b))
T_c = brentq(lambda t: edge_tension(eps / (K_B * t)), 500, 5000)
assert abs(np.sinh(eps / (K_B * T_c)) - 1) < 1e-8


# ---- Inverse-cube repulsion between island atoms: energy per edge atom ----
def inverse_cube_sum(reach):
    d = np.arange(1, reach + 1)[:, None]
    y = np.arange(-4000, 4001)[None, :]
    return 0.5 * (d * (d**2 + y**2)**-1.5).sum()


far = inverse_cube_sum(400)
assert abs(far - inverse_cube_sum(200) - np.log(2)) < 0.01
pair_energy = 0.001
tension_drop = pair_energy * far

# ---- Printed numbers ----
print(f"lattice spacing a = {a:.2f} nm")
print(f"kink energy eps = {eps:.2f} eV")
print(f"lattice-gas critical temperature = {T_c:.0f} K")
for temp in (300.0, 600.0):
    bb = eps / (K_B * temp)
    xx = np.exp(-bb)
    ss = variance(bb)
    print(f"T = {temp:.0f} K: kT = {K_B * temp:.5f} eV, b = {bb:.3f}")
    print(f"  x = {xx:.5f}, s = <n^2> = {ss:.5f}")
    print(f"  mean kink spacing = {a * (1 + xx) / (2 * xx):.2f} nm")
    print(f"  length for rms of one atom = {a / ss:.2f} nm")
    print(f"  edge free energy = {K_B * temp * edge_tension(bb):.4f} eV/atom")
    print(f"  curvature radius / R = {1 / (edge_tension(bb) * ss):.2f}")
L = 100.0
cols = L / a
rms = a * np.sqrt(cols * s)
print(f"edge of {L:.0f} nm at 300 K: {cols:.0f} columns")
print(f"  mean number of kinked columns = {cols * 2 * x / (1 + x):.2f}")
print(f"  rms end-to-end height = {rms:.3f} nm = {rms / a:.2f} atoms")
print(f"  apparent tilt = {np.degrees(np.arctan(rms / L)):.2f} degrees")
print(f"  probability of no kink = {((1 - x) / (1 + x))**cols:.4f}")
print("tilt cost per column at 300 K, and T = 0 cusp value:")
for p, cost, cusp in tilt_rows:
    print(f"  slope {p:.4f}: {cost:.3f} meV, cusp {cusp:.3f} meV")
print("islands at 300 K, half-width X sagging under one atom:")
for R in (10.0, 100.0, 1000.0):
    X = straight_half_width(b, a, R)
    Xg = lattice_gas_half_width(b, a, R)
    mu = 1e3 * kT * edge_tension(b) * a / R
    print(f"  R = {R:.0f} nm: mu = {mu:.4f} meV, X = {X:.2f} nm")
    print(f"    X/R = {X / R:.4f}, lattice gas X/R = {Xg / R:.4f}")
print("neglected effects at 300 K:")
print(f"  overhangs, bubbles: s changes by {100 * (s_gas / s - 1):.4f} %")
print(f"  like-kink repulsion {kink_repulsion:.2f} eV: "
      f"s changes by {100 * (s_int / s - 1):.2f} %")
for shift in (-0.01, 0.01):
    length = a / variance((eps + shift) / kT)
    print(f"  eps = {eps + shift:.2f} eV: one-atom rms length {length:.1f} nm")
print(f"  inverse-cube repulsion, {1e3 * pair_energy:.0f} meV at distance a:")
print(f"    edge energy drops {1e3 * tension_drop:.2f} meV/atom (rows up to 100 nm apart)")
print(f"    stiffness times a = {kT / s:.3f} eV")
print(f"    ratio of these two energies (not the change in stiffness) = {100 * tension_drop * s / kT:.2f} %")
print("checks against independent computation:")
print(f"  island profile, largest error = {profile_error:.5f} atoms")
print(f"  Ising strip levels, largest error = {ising_error:.1e} (units of kT)")
print("success")
```

Printed output:

```
lattice spacing a = 0.25 nm
kink energy eps = 0.13 eV
lattice-gas critical temperature = 1712 K
T = 300 K: kT = 0.02585 eV, b = 5.029
  x = 0.00655, s = <n^2> = 0.01327
  mean kink spacing = 19.22 nm
  length for rms of one atom = 18.84 nm
  edge free energy = 0.1297 eV/atom
  curvature radius / R = 15.03
T = 600 K: kT = 0.05170 eV, b = 2.514
  x = 0.08092, s = <n^2> = 0.19159
  mean kink spacing = 1.67 nm
  length for rms of one atom = 1.30 nm
  edge free energy = 0.1216 eV/atom
  curvature radius / R = 2.22
edge of 100 nm at 300 K: 400 columns
  mean number of kinked columns = 5.20
  rms end-to-end height = 0.576 nm = 2.30 atoms
  apparent tilt = 0.33 degrees
  probability of no kink = 0.0053
tilt cost per column at 300 K, and T = 0 cusp value:
  slope 0.0100: 0.093 meV, cusp 1.301 meV
  slope 0.0500: 1.622 meV, cusp 6.506 meV
islands at 300 K, half-width X sagging under one atom:
  R = 10 nm: mu = 3.2415 meV, X = 5.94 nm
    X/R = 0.5944, lattice gas X/R = 0.5944
  R = 100 nm: mu = 0.3242 meV, X = 25.54 nm
    X/R = 0.2554, lattice gas X/R = 0.2554
  R = 1000 nm: mu = 0.0324 meV, X = 85.98 nm
    X/R = 0.0860, lattice gas X/R = 0.0860
neglected effects at 300 K:
  overhangs, bubbles: s changes by 0.0001 %
  like-kink repulsion 0.02 eV: s changes by -1.38 %
  eps = 0.12 eV: one-atom rms length 12.7 nm
  eps = 0.14 eV: one-atom rms length 27.9 nm
  inverse-cube repulsion, 1 meV at distance a:
    edge energy drops 6.58 meV/atom (rows up to 100 nm apart)
    stiffness times a = 1.948 eV
    ratio of these two energies (not the change in stiffness) = 0.34 %
checks against independent computation:
  island profile, largest error = 0.00086 atoms
  Ising strip levels, largest error = 5.2e-07 (units of kT)
success
```
